# Hot-electron attenuation length of gold from two film thicknesses: a program that tests the result

```python
# Result under test: for ballistic-emission currents through two metal films,
#   lambda = (d2 - d1) / ln[(Ic1/It1)/(Ic2/It2)],
# independent of a common interface transmission T, if each electron has a
# single attempt at the interface and lambda is the same at all energies.
# d: film thickness (nm), Ic: collector current, It: tip current,
# lambda: attenuation length (nm), phi: barrier (eV), bias: tip bias (V).
# The program also sizes the effects that break these conditions.
import numpy as np
from scipy.integrate import quad
from scipy.constants import e, h, hbar, k, m_e

d1, d2 = 10.0, 25.0                  # nm
tip1, tip2 = 5.0, 8.0                # nA
col1, col2 = 40.0, 20.0              # pA
bias, phi = 1.2, 0.8                 # V, eV
fermi, mass = 5.5, 0.3               # eV, semiconductor mass / electron mass
gap = d2 - d1


def two_film(y1, y2, da=d1, db=d2):
    """Attenuation length from normalized currents y1, y2."""
    return (db - da) / np.log(y1 / y2)


y1, y2 = col1 * 1e-3 / tip1, col2 * 1e-3 / tip2
lam = two_film(y1, y2)
lam_raw = two_film(col1, col2)
intercept = y1 * np.exp(d1 / lam)


# --- Forward and backward fluxes in the film, by finite differences ---
def flux_solver(d, trans, r_top, n=200):
    """Collected fraction for unit injected flux; no exponential is used."""
    step = d / n
    a = np.zeros((2 * n + 2, 2 * n + 2))
    rhs = np.zeros(2 * n + 2)
    back = n + 1                     # offset of the backward flux unknowns
    for i in range(n):
        a[i, i] = -1 / step + 0.5 / lam
        a[i, i + 1] = 1 / step + 0.5 / lam
        a[n + i, back + i] = -1 / step - 0.5 / lam
        a[n + i, back + i + 1] = 1 / step - 0.5 / lam
    a[2 * n, 0], a[2 * n, back], rhs[2 * n] = 1, -r_top, 1
    a[2 * n + 1, back + n], a[2 * n + 1, n] = 1, -(1 - trans)
    return trans * np.linalg.solve(a, rhs)[n]


def bounce(d, trans, r_top):
    """Closed form with repeated attempts at the interface."""
    x = np.exp(-d / lam)
    return trans * x / (1 - r_top * (1 - trans) * x**2)


trans_list = (0.1, 0.5, 0.9)
single, repeated = [], []
for t in trans_list:
    single.append(two_film(flux_solver(d1, t, 0), flux_solver(d2, t, 0)))
    assert abs(single[-1] / lam - 1) < 1e-4
    for d in (d1, d2):
        for r in (0.0, 0.5, 1.0):
            assert abs(flux_solver(d, t, r) / bounce(d, t, r) - 1) < 2e-4
    repeated.append(two_film(bounce(d1, t, 1), bounce(d2, t, 1)))
assert repeated[0] < repeated[1] < repeated[2] < lam
thick1, thick2 = 30.0, 45.0
lam_thick = two_film(bounce(thick1, 0.1, 1), bounce(thick2, 0.1, 1),
                     thick1, thick2)
assert abs(lam_thick - lam) < 0.1 * abs(repeated[0] - lam)


# --- Energy window: accepted weight grows linearly above the barrier ---
def spectrum(d, length, trans, barrier=phi):
    return quad(lambda en: (en - barrier) * trans(en)
                * np.exp(-d / length(en)), barrier, bias,
                epsabs=0, epsrel=1e-10)[0]


def constant(en):
    return lam


def falling(en):                     # electron-electron lifetime, constant speed
    return lam * (bias / en)**2


def flat(en):
    return 1.0


def root(en):                        # threshold law of a quantum step
    return np.sqrt(max(en - phi, 0.0))


for t in (flat, root):
    got = two_film(spectrum(d1, constant, t), spectrum(d2, constant, t))
    assert abs(got / lam - 1) < 1e-7
lam_flat = two_film(spectrum(d1, falling, flat), spectrum(d2, falling, flat))
lam_root = two_film(spectrum(d1, falling, root), spectrum(d2, falling, root))
assert abs(lam_flat - lam_root) > 1e-3 * lam
rng = np.random.default_rng(4)
grid = np.linspace(phi, bias, 400)
for _ in range(200):                 # any positive transmission function
    w = (grid - phi) * rng.random(grid.size)**rng.uniform(0.1, 20)
    got = two_film(np.sum(w * np.exp(-d1 / falling(grid))),
                   np.sum(w * np.exp(-d2 / falling(grid))))
    assert falling(bias) < got < falling(phi)

# --- Barrier of the thick-film sample higher by a small amount ---
mismatch = 0.010                     # eV
lam_mis = two_film(spectrum(d1, constant, flat),
                   spectrum(d2, constant, flat, phi + mismatch))
factor = ((bias - phi) / (bias - phi - mismatch))**2
assert abs(1 / (1 / lam + np.log(factor) / gap) / lam_mis - 1) < 1e-7

# --- Oblique paths ---
sin2 = mass * (bias - phi) / (fermi + bias)
theta_c = np.degrees(np.arcsin(np.sqrt(sin2)))
angles = np.arange(0, 30, 0.001)
k_par = (np.sqrt(2 * m_e * (fermi + bias) * e) / hbar
         * np.sin(np.radians(angles)))
normal_energy = (bias - phi) * e - (hbar * k_par)**2 / (2 * mass * m_e)
assert abs(angles[normal_energy >= 0].max() - theta_c) < 0.002


def cone(theta_deg):
    """Apparent length for flux uniform in parallel momentum space."""
    top = np.sin(np.radians(theta_deg))**2
    y = [quad(lambda s: np.exp(-d / (lam * np.sqrt(1 - s))), 0, top)[0]
         for d in (d1, d2)]
    return two_film(*y)


wide = 30.0
lam_cone, lam_wide = cone(theta_c), cone(wide)
for angle, value in ((theta_c, lam_cone), (wide, lam_wide)):
    assert lam * np.cos(np.radians(angle)) < value < lam

# --- Error propagation against random sampling ---
sig_d, rel_y = 0.5, 0.05             # nm, relative error of each normalized current
part_d = np.sqrt(2) * sig_d / gap
part_y = np.sqrt(2) * rel_y * lam / gap
sig_lam = lam * np.hypot(part_d, part_y)
z = rng.standard_normal((4, 400000))
sample = ((gap + sig_d * (z[0] - z[1]))
          / np.log(y1 * (1 + rel_y * z[2]) / (y2 * (1 + rel_y * z[3]))))
assert abs(sample.std() / sig_lam - 1) < 0.04  # formula is first order

# --- Amplifier offset across the junction ---
area, offset = 1e-6, 1e-4            # m^2, V


def zero_bias_resistance(temp):
    richardson = 4 * np.pi * e * mass * m_e * k**2 / h**3
    sat = area * richardson * temp**2 * np.exp(-phi * e / (k * temp))
    return k * temp / (e * sat)


def supply_current(volt, temp):
    """Electron emission over the barrier from the supply function."""
    kt = k * temp
    low = phi * e / kt
    integral = quad(lambda x: np.log1p(np.exp(-(x - volt * e / kt))),
                    low, low + 40, epsabs=0, epsrel=1e-11)[0]
    return area * 4 * np.pi * mass * m_e * e * kt**2 / h**3 * integral


offset_rows = []
for temp in (300.0, 200.0):
    r0 = zero_bias_resistance(temp)
    dv = 1e-4
    slope = (supply_current(dv, temp) - supply_current(-dv, temp)) / (2 * dv)
    assert abs(slope * r0 - 1) < 1e-4
    extra = offset / r0 * 1e12       # pA
    shifted = two_film((col1 + extra) / tip1, (col2 + extra) / tip2)
    assert shifted > lam
    offset_rows.append((temp, r0, extra, shifted))


def show(label, value):
    print(f"{label}: {value:.2f} nm ({100 * (value / lam - 1):+.1f} %)")


print(f"film thicknesses: {d1:.0f} and {d2:.0f} nm")
print(f"tip currents: {tip1:.1f} and {tip2:.1f} nA")
print(f"collector currents: {col1:.1f} and {col2:.1f} pA")
print(f"tip bias {bias:.1f} V, barrier {phi:.1f} eV")
print(f"metal Fermi energy {fermi:.1f} eV, semiconductor mass {mass:.1f} m_e")
print(f"normalized currents: {y1:.3e} and {y2:.3e}")
print(f"ratio rho: {y1 / y2:.3f}, ln rho: {np.log(y1 / y2):.4f}")
print(f"attenuation length: {lam:.2f} nm = {10 * lam:.0f} angstrom")
print(f"intercept C*T at zero thickness: {intercept:.4f}")
print(f"wrong length, tip currents ignored: {lam_raw:.2f} nm")
print(f"assumed errors: {sig_d:.1f} nm per film, {100*rel_y:.0f} % per normalized current")
print(f"relative error from thickness: {100 * part_d:.1f} %")
print(f"relative error from currents: {100 * part_y:.1f} %")
print(f"standard error of length: {sig_lam:.2f} nm")
print(f"standard deviation by sampling: {sample.std():.2f} nm")
print("Length returned by the two-film formula, true length as above:")
for t, s, b in zip(trans_list, single, repeated):
    show(f"T={t:.1f}, single attempt (flux solver)", s)
    show(f"T={t:.1f}, repeated attempts, r=1", b)
show(f"T=0.1, r=1, films {thick1:.0f} and {thick2:.0f} nm", lam_thick)
print(f"energy-dependent length: {falling(bias):.2f} nm at {bias:.1f} eV,"
      f" {falling(phi):.2f} nm at {phi:.1f} eV")
show("energy-dependent length, flat T(E)", lam_flat)
show("energy-dependent length, square-root T(E)", lam_root)
print(f"barrier mismatch {1000 * mismatch:.0f} meV, T1/T2 = {factor:.4f}")
show("barrier higher under thick film", lam_mis)
print(f"critical angle: {theta_c:.2f} degrees")
show("oblique paths, critical cone", lam_cone)
show(f"oblique paths, {wide:.0f} degree cone", lam_wide)
print(f"junction area {area * 1e6:.1f} mm2, offset {offset * 1e3:.1f} mV")
for temp, r0, extra, shifted in offset_rows:
    print(f"{temp:.0f} K: zero-bias resistance {r0:.2e} ohm,"
          f" offset current {extra:.2e} pA")
    show(f"{temp:.0f} K, offset not subtracted", shifted)
print("all good")
```

It prints:

```
film thicknesses: 10 and 25 nm
tip currents: 5.0 and 8.0 nA
collector currents: 40.0 and 20.0 pA
tip bias 1.2 V, barrier 0.8 eV
metal Fermi energy 5.5 eV, semiconductor mass 0.3 m_e
normalized currents: 8.000e-03 and 2.500e-03
ratio rho: 3.200, ln rho: 1.1632
attenuation length: 12.90 nm = 129 angstrom
intercept C*T at zero thickness: 0.0174
wrong length, tip currents ignored: 21.64 nm
assumed errors: 0.5 nm per film, 5 % per normalized current
relative error from thickness: 4.7 %
relative error from currents: 6.1 %
standard error of length: 0.99 nm
standard deviation by sampling: 1.00 nm
Length returned by the two-film formula, true length as above:
T=0.1, single attempt (flux solver): 12.90 nm (-0.0 %)
T=0.1, repeated attempts, r=1: 11.06 nm (-14.2 %)
T=0.5, single attempt (flux solver): 12.90 nm (-0.0 %)
T=0.5, repeated attempts, r=1: 11.86 nm (-8.0 %)
T=0.9, single attempt (flux solver): 12.90 nm (-0.0 %)
T=0.9, repeated attempts, r=1: 12.68 nm (-1.6 %)
T=0.1, r=1, films 30 and 45 nm: 12.81 nm (-0.7 %)
energy-dependent length: 12.90 nm at 1.2 eV, 29.02 nm at 0.8 eV
energy-dependent length, flat T(E): 16.74 nm (+29.8 %)
energy-dependent length, square-root T(E): 16.09 nm (+24.8 %)
barrier mismatch 10 meV, T1/T2 = 1.0519
barrier higher under thick film: 12.36 nm (-4.2 %)
critical angle: 7.69 degrees
oblique paths, critical cone: 12.84 nm (-0.4 %)
oblique paths, 30 degree cone: 12.06 nm (-6.5 %)
junction area 1.0 mm2, offset 0.1 mV
300 K: zero-bias resistance 2.19e+07 ohm, offset current 4.56e+00 pA
300 K, offset not subtracted: 14.08 nm (+9.1 %)
200 K: zero-bias resistance 1.72e+14 ohm, offset current 5.80e-07 pA
200 K, offset not subtracted: 12.90 nm (+0.0 %)
all good
```
